# Raman polarizability derivatives from second field differences of forces: test program

```python
# Raman polarizability derivatives from second field differences of forces (Porezag-Pederson).
# E(R,G) = E0 - mu.G - alpha GG/2 - beta G^3/6 - gamma G^4/24 ; F = -dE/dR ; prime = d/dR.
# Claims tested (atomic units), water RHF/6-31++G**, molecule in the yz plane, z = C2 axis:
#  alpha'_ij = d2F/dG_i dG_j from 13 fields 0, +-h e_i, +-h(e_i+e_j);
#  bias: h^2 gamma'_iiii/12 (diagonal), h^2(2g'_iiij+3g'_iijj+2g'_ijjj)/12 (off-diagonal);
#  10-point one-sided scheme has bias h(beta'_iij+beta'_ijj)/2;
#  noise gains sqrt6, sqrt10/2 and 1/2 (four corners) times sigma/h^2,
#  sigma = rms force noise, taken as random and independent from run to run;
#  best field h* = 864^(1/8)(sigma/|gamma'|)^(1/4), rms error sqrt(sigma|gamma'|/sqrt6).
# Independent road: geometric differences of analytic CPHF alpha = 4 r H^-1 r, H = orbital Hessian.
import numpy as np
from scipy.linalg import expm
from scipy import constants as sc
from pyscf import gto, scf, ao2mo, grad, hessian
scf.hf.MUTE_CHKFILE = True
pc = sc.physical_constants
bohr_A = pc['Bohr radius'][0]*1e10
rng = np.random.default_rng(1)
E3 = np.eye(3); G0 = np.zeros(3); no = 5

def make_mol(R):
    return gto.M(atom=[(s, tuple(x)) for s, x in zip(['O', 'H', 'H'], R)],
                 basis='6-31++g**', unit='Bohr', verbose=0)

# geometry optimization in (r, theta) by Broyden steps
x = np.array([1.783, np.radians(107.0)]); J = np.array([[1.23, .06], [.06, .17]])
dm = None; gold = None
for it in range(12):
    s, c = np.sin(x[1]/2), np.cos(x[1]/2); r = x[0]
    R0 = np.array([[0, 0, 0], [0, r*s, r*c], [0, -r*s, r*c]])
    mol = make_mol(R0); mf = scf.RHF(mol); mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-7
    mf.kernel(dm0=dm); dm = mf.make_rdm1()
    gobj = mf.nuc_grad_method(); gc = gobj.kernel()
    gi = np.array([s*(gc[1, 1]-gc[2, 1]) + c*(gc[1, 2]+gc[2, 2]),
                   0.5*r*(c*(gc[1, 1]-gc[2, 1]) - s*(gc[1, 2]+gc[2, 2]))])
    if abs(gi).max() < 2e-6:
        break
    if gold is not None:
        J += np.outer(gi-gold-J@step, step)/(step@step)
    step = -np.linalg.solve(J, gi); gold = gi; x = x+step
assert abs(gc).max() < 5e-6
n = mol.nao; nv = n-no; Z = mol.atom_charges().astype(float)

class Geom:
    def __init__(self, R):
        m = make_mol(R); self.R = R
        self.S = m.intor('int1e_ovlp'); self.hc = m.intor('int1e_kin')+m.intor('int1e_nuc')
        self.r = m.intor('int1e_r'); self.enuc = m.energy_nuc()
        eri = ao2mo.restore(1, m.intor('int2e', aosym='s8'), n)
        self.V = (eri-0.5*eri.transpose(0, 2, 1, 3)).reshape(n*n, n*n)
    def h(self, G): return self.hc+np.einsum('c,cij->ij', G, self.r)
    def fock(self, D, G): return self.h(G)+(self.V@D.ravel()).reshape(n, n)
    def energy(self, D, G):
        return 0.5*np.sum(D*(self.h(G)+self.fock(D, G)))+self.enuc-Z@self.R@G
    def start(self, C):
        w, U = np.linalg.eigh(C.T@self.S@C)
        return C@(U/np.sqrt(w))@U.T

def dens(C): return 2*C[:, :no]@C[:, :no].T

def orb_hess(g, C, G):
    F = C.T@g.fock(dens(C), G)@C
    P = np.einsum('ma,ni->mnai', C[:, no:], C[:, :no]).reshape(n, n, -1)
    Ps = (P+P.transpose(1, 0, 2)).reshape(n*n, -1)
    return (np.kron(F[no:, no:], np.eye(no))-np.kron(np.eye(nv), F[:no, :no])
            + 2*P.reshape(n*n, -1).T@(g.V@Ps))

def solve_scf(g, G, C):
    prev = 1e9
    for _ in range(80):
        Fvo = C[:, no:].T@g.fock(dens(C), G)@C[:, :no]
        err = abs(Fvo).max()
        if err < 1e-12 or (err < 1e-11 and err > 0.5*prev):
            break
        prev = err
        k = -(Hinv0@Fvo.ravel()).reshape(nv, no)
        K = np.zeros((n, n)); K[no:, :no] = k; K[:no, no:] = -k.T
        C = C@expm(K)
    assert err < 1e-11
    return C

def alpha_cphf(g, C, G):
    rv = np.einsum('ma,cmn,ni->cai', C[:, no:], g.r, C[:, :no]).reshape(3, -1)
    return 4*rv@np.linalg.solve(orb_hess(g, C, G), rv.T)

ref = Geom(R0); C0 = ref.start(mf.mo_coeff)
Hinv0 = np.linalg.inv(orb_hess(ref, C0, G0)); C0 = solve_scf(ref, G0, C0)
Eref = ref.energy(dens(C0), G0); assert abs(Eref-mf.e_tot) < 1e-8
al0 = alpha_cphf(ref, C0, G0)

# analytic force in a field at the reference geometry, for a stack of densities
ip1 = mol.intor('int2e_ip1')
Vip = -(ip1-0.5*ip1.transpose(0, 1, 4, 2, 3)).reshape(3*n*n, n*n); del ip1
ipS = mol.intor('int1e_ipovlp'); irp = mol.intor('int1e_irp', comp=9).reshape(3, 3, n, n)
hgen = gobj.hcore_generator(mol); h1 = np.array([hgen(a) for a in range(3)]); gnuc = gobj.grad_nuc()
own = np.zeros((3, n))
for a, sl in enumerate(mol.aoslice_by_atom()): own[a, sl[2]:sl[3]] = 1

def forces(D, G, pulay=True):
    D = D.reshape(-1, n, n); Dv = D.reshape(len(D), -1)
    F = ref.h(G)+(Dv@ref.V).reshape(-1, n, n); W = 0.5*D@F@D
    row = 2*np.einsum('sxij,sij->sxi', (Dv@Vip.T).reshape(-1, 3, n, n), D)
    row += 2*np.einsum('xij,sij->sxi', ipS, W)
    if pulay:
        row -= 2*np.einsum('xji,sji->sxi', np.einsum('c,cxij->xij', G, irp), D)
    g = (Dv@h1.reshape(9, -1).T).reshape(-1, 3, 3)+np.einsum('ai,sxi->sax', own, row)
    return -(g+gnuc-np.outer(Z, G)).reshape(-1, 9)
assert abs(forces(dens(C0), G0)[0]+gc.ravel()).max() < 1e-6

cache = {}
def orbs(G):
    key = tuple(np.round(G, 12)+0.0)
    if key not in cache: cache[key] = solve_scf(ref, G, C0)
    return cache[key]
def Fc(G, pulay=True): return forces(dens(orbs(G)), G, pulay)[0]

def stencil13(h, f):
    f0 = f(G0); s1 = [f(h*E3[i])+f(-h*E3[i]) for i in range(3)]
    A = np.zeros((9, 3, 3))
    for i in range(3):
        A[:, i, i] = (s1[i]-2*f0)/h**2
        for j in range(i):
            u = h*(E3[i]+E3[j])
            A[:, i, j] = A[:, j, i] = (f(u)+f(-u)-s1[i]-s1[j]+2*f0)/(2*h**2)
    return A
hs = np.array([0.004, 0.008, 0.012]); h = hs[0]
A_h = [stencil13(h, Fc)]; n_field_runs = len(cache)
A_h += [stencil13(t, Fc) for t in hs[1:]]
fit = np.linalg.solve(np.vander(hs**2, 3, increasing=True), np.array(A_h).reshape(3, -1))
A_ext, a_fit = fit[0].reshape(9, 3, 3), fit[1].reshape(9, 3, 3)

# geometric road, and force in a field against energy differences
d = 0.001; Gt = np.array([0.003, 0.010, -0.007]); A_geo = np.zeros((9, 3, 3)); F_fd = np.zeros(9)
n_geo = 0
for k in range(9):
    for sg in (1, -1):
        R = R0.copy().ravel(); R[k] += sg*d; g = Geom(R.reshape(3, 3)); n_geo += 1
        C = solve_scf(g, G0, g.start(C0)); A_geo[k] += sg*alpha_cphf(g, C, G0)/(2*d)
        F_fd[k] -= sg*g.energy(dens(solve_scf(g, Gt, C)), Gt)/(2*d)
err_force = abs(Fc(Gt)-F_fd).max(); assert err_force < 2e-6   # d^2 E'''/6 of the difference
err_ext = abs(A_ext-A_geo).max(); assert err_ext < 2e-5
err_raw = abs(A_h[0]-A_geo).max()
err_nopulay = abs(stencil13(h, lambda G: Fc(G, False))-A_geo).max()
assert err_nopulay > 0.05 and err_raw < 0.01
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)): eps[i, j, k] = 1; eps[i, k, j] = -1
A4 = A_ext.reshape(3, 3, 3, 3)
torque = np.einsum('klm,al,amij->kij', eps, R0, A4)
rot = np.einsum('klj,li->kij', eps, al0); rot = rot+rot.transpose(0, 2, 1)
err_tr, err_rot = abs(A4.sum(0)).max(), abs(torque-rot).max()
assert err_tr < 1e-5 and err_rot < 2e-5 and abs(rot).max() > 0.1

# normal modes and Raman quantities
mass = np.repeat(mol.atom_mass_list(isotope_avg=True), 3)
Hc = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(9, 9)
w, L = np.linalg.eigh(Hc/np.sqrt(np.outer(mass, mass))); w, L = w[6:], L[:, 6:]
freq = np.sqrt(w*pc['Hartree energy'][0]/(pc['Bohr radius'][0]**2*sc.atomic_mass))/(2*np.pi*sc.c*100)
X = L/np.sqrt(mass)[:, None]; X *= np.sign(X[4]); q = X/np.linalg.norm(X, axis=0)
def raman(A, v):
    t = np.einsum('k,kij->ij', v, A)*bohr_A**2; a = np.trace(t)/3
    D2 = 1.5*np.sum((t-a*E3)**2)
    return a, D2, 45*a*a+7*D2, 3*D2/(45*a*a+4*D2)
ram_f = [raman(A_h[0], X[:, m]) for m in range(3)]; ram_g = [raman(A_geo, X[:, m]) for m in range(3)]
for u, v in zip(ram_f, ram_g): assert abs(u[2]/v[2]-1) < 5e-3
assert abs(ram_f[2][3]-0.75) < 1e-4

# beta' and gamma' along the stretch directions from field-dependent CPHF alpha
def hyper(v, dd=0.002, f=0.002):
    b = np.zeros((3, 3, 3)); gm = np.zeros((3, 3, 3))
    for sg in (1, -1):
        g = Geom(R0+sg*dd*v.reshape(3, 3)); C = solve_scf(g, G0, g.start(C0)); a0 = alpha_cphf(g, C, G0)
        for i in (1, 2):
            ap, am = [alpha_cphf(g, solve_scf(g, t*E3[i], C), t*E3[i]) for t in (f, -f)]
            b[i] += sg*(ap-am)/(2*f)/(2*dd); gm[i] += sg*(ap-2*a0+am)/f**2/(2*dd)
    return b, gm
qs, qa = q[:, 1], q[:, 2]; pred = {}; hyp = {}
for name, v in (('sym', qs), ('anti', qa)):
    b, gm = hyper(v); hyp[name] = (b, gm); af = np.einsum('k,kij->ij', v, a_fit)
    p = [gm[1][1, 1]/12, gm[2][2, 2]/12, (2*gm[1][1, 2]+3*gm[1][2, 2]+2*gm[2][1, 2])/12]
    pred[name] = (p, [af[1, 1], af[2, 2], af[1, 2]])
    for u, t in zip(*pred[name]): assert abs(u-t) < 0.02*abs(u)+0.05
y, z = E3[1], E3[2]; b, gm = hyp['sym']
As = np.einsum('k,kij->ij', qs, A_geo); Aa = np.einsum('k,kij->ij', qa, A_geo)
spur13 = qs@A_h[0][:, 1, 2]
spur10 = qs@(Fc(h*(y+z))-Fc(h*y)-Fc(h*z)+Fc(G0))/h**2
lin10 = h*(b[1][1, 2]+b[2][1, 2])/2; pred10 = lin10+pred['sym'][0][2]*h*h
assert abs(spur10-pred10) < 0.03*abs(pred10)+3e-4 and abs(spur10) > 3*abs(spur13)
corner = (Fc(h*(y+z))+Fc(-h*(y+z))-Fc(h*(y-z))-Fc(h*(z-y)))/(4*h*h)
assert abs(qs@corner) < 2e-6 and abs(spur13) > 2e-5 and abs(As[1, 2]) < 1e-6
assert abs(qa@corner-Aa[1, 2]) < 0.01

# noise: random residual orbital gradient of rms size delta
def perturbed(C, G, gres):
    k = np.linalg.solve(orb_hess(ref, C, G), gres.T).T.reshape(-1, nv, no)
    Co = C[:, :no]+C[:, no:]@k
    return 2*Co@np.linalg.inv(np.eye(no)+k.transpose(0, 2, 1)@k)@Co.transpose(0, 2, 1)
g1 = rng.normal(size=(1, nv*no)); f0 = Fc(G0)
D1, D2 = perturbed(C0, G0, 1e-4*g1), perturbed(C0, G0, 2e-4*g1)
ratio_F = np.linalg.norm(forces(D2, G0)[0]-f0)/np.linalg.norm(forces(D1, G0)[0]-f0)
ratio_E = (ref.energy(D2[0], G0)-Eref)/(ref.energy(D1[0], G0)-Eref)
assert abs(ratio_F-2) < 0.02 and abs(ratio_E-4) < 0.04
delta, ns = 1e-8, 150
def Fn(G, m=ns): return forces(perturbed(orbs(G), G, delta*rng.normal(size=(m, nv*no))), G)
dev = Fn(G0, 600)-f0; sig_s, sig_a = np.sqrt(np.mean((dev@qs)**2)), np.sqrt(np.mean((dev@qa)**2))
gy = gm[1][1, 1]; hstar = 864**0.125*(sig_s/abs(gy))**0.25; rmin = np.sqrt(sig_s*abs(gy)/np.sqrt(6))
target = qs@A_ext[:, 1, 1]; scan = []
for t in hstar*2.0**(np.arange(-2, 3)/2):
    e = (Fn(t*y)-2*Fn(G0)+Fn(-t*y))@qs/t**2-target
    scan.append((t, np.sqrt(np.mean(e**2)), np.sqrt((gy*t*t/12)**2+6*sig_s**2/t**4)))
    assert abs(scan[-1][1]/scan[-1][2]-1) < 0.2     # sampling error about 6 % for 150 draws
assert np.argmin([u[1] for u in scan]) == 2 and abs(scan[2][1]/rmin-1) < 0.2
e13 = (Fn(h*(y+z))+Fn(-h*(y+z))-Fn(h*y)-Fn(-h*y)-Fn(h*z)-Fn(-h*z)+2*Fn(G0))@qa/(2*h*h)
e4 = (Fn(h*(y+z))+Fn(-h*(y+z))-Fn(h*(y-z))-Fn(h*(z-y)))@qa/(4*h*h)
gain13, gain4 = e13.std()*h*h/sig_a, e4.std()*h*h/sig_a
assert abs(gain13/(np.sqrt(10)/2)-1) < 0.2 and abs(gain4/0.5-1) < 0.2
a_off, b_off = abs(pred['anti'][0][2]), np.sqrt(10)/2*sig_a
VA = pc['atomic unit of electric field'][0]*1e-10

print(f"basis functions {n}; r(OH) = {x[0]:.4f} bohr; angle = {np.degrees(x[1]):.2f} deg; E = {Eref:.6f} Eh")
print("alpha xx yy zz (bohr^3): %.4f %.4f %.4f" % tuple(np.diag(al0)))
print(f"fields h = {hs[0]}, {hs[1]}, {hs[2]} au; geometry step = {d} bohr; 1 au field = {VA:.3f} V/A")
print(f"force in field vs energy difference, max error = {err_force:.1e} Eh/bohr")
print(f"runs used here: {n_field_runs} fields, {n_geo} displaced geometries")
for N in (3, 4, 5, 12, 50):
    print(f"N={N}: fields {n_field_runs}; modes 2(3N-6)={2*(3*N-6)}; 6N={6*N}; 36N={36*N}")
print(f"largest |alpha'| = {abs(A_geo).max():.4f} bohr^2")
print(f"max |field - geometric| (bohr^2): h={h}: {err_raw:.2e}; extrapolated: {err_ext:.1e}")
print(f"max error without dipole Pulay term (coordinate origin at O) = {err_nopulay:.3f} bohr^2")
print(f"sum rules: translation {err_tr:.1e} bohr^2; rotation {err_rot:.1e} of {abs(rot).max():.4f} bohr^3")
print("sym stretch unit vector (Oz, H1y, H1z): %.4f %.4f %.4f" % (qs[2], qs[4], qs[5]))
print("anti stretch unit vector (Oy, H1y, H1z): %.4f %.4f %.4f" % (qa[1], qa[4], qa[5]))
print("sym force at G_y = -h, 0, +h (Eh/bohr): %.10f %.10f %.10f" % (Fc(-h*y)@qs, f0@qs, Fc(h*y)@qs))
print(f"sym alpha'_yy (bohr^2): h={h}: {qs@A_h[0][:,1,1]:.5f}; extrap {target:.5f}; geom {As[1,1]:.5f}")
print(f"sym alpha'_xx, alpha'_zz geom (bohr^2): {As[0,0]:.5f} {As[2,2]:.5f}")
print(f"anti alpha'_yz (bohr^2): 13-pt {qa@A_h[0][:,1,2]:.5f}; corners {qa@corner:.5f}; geom {Aa[1,2]:.5f}")
print(f"sym gamma'_yyyy, zzzz, yyzz (au/bohr): {gy:.1f} {gm[2][2,2]:.1f} {gm[1][2,2]:.1f}")
ga = hyp['anti'][1]
print(f"anti gamma'_yyyz, yzzz (au/bohr): {ga[1][1,2]:.1f} {ga[2][1,2]:.1f}")
for lab, nm, i in (('sym yy', 'sym', 0), ('sym zz', 'sym', 1), ('sym yz', 'sym', 2), ('anti yz', 'anti', 2)):
    print(f"h^2 coefficient {lab} (au): from gamma' {pred[nm][0][i]:.2f}; force fit {pred[nm][1][i]:.2f}")
print(f"sym beta'_yyz = {b[1][1,2]:.3f} au/bohr")
print(f"forbidden sym alpha'_yz (bohr^2): 13-pt {spur13:.2e}; corners {abs(qs@corner):.0e}")
print(f"same, 10-pt {spur10:.4e}; linear term {lin10:.4e}; with h^2 term {pred10:.4e}")
for m, lab in enumerate(('bend', 'sym', 'anti')):
    u, v = ram_f[m], ram_g[m]
    print(f"{lab}: {freq[m]:.1f} cm^-1; abar' {u[0]:.4f} A^2/u^.5; Delta'^2 {u[1]:.4f} A^4/u")
    print(f"{lab}: activity field {u[2]:.3f}, geom {v[2]:.3f} A^4/u; rho {u[3]:.4f}")
print(f"doubling the SCF residual: force error x{ratio_F:.3f}, energy error x{ratio_E:.3f}")
print(f"residual rms {delta:.0e} Eh: sigma sym {sig_s:.2e}, anti {sig_a:.2e} Eh/bohr")
print(f"864^(1/8) = {864**0.125:.4f}; h* = {hstar:.5f} au = {hstar*VA:.3f} V/A")
print(f"best rms = {rmin:.2e} bohr^2 = {100*rmin/abs(target):.3f} % of alpha'_yy")
for t, u, v in scan: print(f"h = {t:.5f} au: rms sampled {u:.2e}, formula {v:.2e} bohr^2")
print(f"noise gain off-diagonal: 13-pt {gain13:.3f} (formula {np.sqrt(10)/2:.3f}); corners {gain4:.3f} (formula {np.sqrt(4)/4:.3f})")
print(f"anti yz: h* = {(b_off/a_off)**0.25:.5f} au; best rms = {np.sqrt(2*a_off*b_off):.2e} bohr^2")
print(f"residual x100: sym h* = {hstar*100**0.25:.5f} au; best rms = {rmin*100**0.5:.2e} bohr^2")
print("all tests passed")
```

It prints:

```
basis functions 30; r(OH) = 1.7821 bohr; angle = 107.09 deg; E = -76.031035 Eh
alpha xx yy zz (bohr^3): 5.2630 7.2692 5.7161
fields h = 0.004, 0.008, 0.012 au; geometry step = 0.001 bohr; 1 au field = 51.422 V/A
force in field vs energy difference, max error = 1.6e-07 Eh/bohr
runs used here: 13 fields, 18 displaced geometries
N=3: fields 13; modes 2(3N-6)=6; 6N=18; 36N=108
N=4: fields 13; modes 2(3N-6)=12; 6N=24; 36N=144
N=5: fields 13; modes 2(3N-6)=18; 6N=30; 36N=180
N=12: fields 13; modes 2(3N-6)=60; 6N=72; 36N=432
N=50: fields 13; modes 2(3N-6)=288; 6N=300; 36N=1800
largest |alpha'| = 5.0136 bohr^2
max |field - geometric| (bohr^2): h=0.004: 2.06e-03; extrapolated: 1.5e-06
max error without dipole Pulay term (coordinate origin at O) = 5.197 bohr^2
sum rules: translation 8.9e-10 bohr^2; rotation 9.3e-08 of 2.0062 bohr^3
sym stretch unit vector (Oz, H1y, H1z): -0.0493 0.5878 0.3915
anti stretch unit vector (Oy, H1y, H1z): -0.0715 0.5673 0.4191
sym force at G_y = -h, 0, +h (Eh/bohr): 0.0000616928 -0.0000001985 0.0000616928
sym alpha'_yy (bohr^2): h=0.004: 7.73642; extrap 7.73547; geom 7.73547
sym alpha'_xx, alpha'_zz geom (bohr^2): 0.65119 4.21444
anti alpha'_yz (bohr^2): 13-pt 5.01517; corners 5.01517; geom 5.01320
sym gamma'_yyyy, zzzz, yyzz (au/bohr): 711.3 262.1 391.6
anti gamma'_yyyz, yzzz (au/bohr): 500.7 237.5
h^2 coefficient sym yy (au): from gamma' 59.27; force fit 59.25
h^2 coefficient sym zz (au): from gamma' 21.84; force fit 21.84
h^2 coefficient sym yz (au): from gamma' 97.90; force fit 97.87
h^2 coefficient anti yz (au): from gamma' 123.03; force fit 122.99
sym beta'_yyz = -37.188 au/bohr
forbidden sym alpha'_yz (bohr^2): 13-pt 1.57e-03; corners 1e-08
same, 10-pt -7.2845e-02; linear term -7.4375e-02; with h^2 term -7.2809e-02
bend: 1729.2 cm^-1; abar' -0.0947 A^2/u^.5; Delta'^2 0.4113 A^4/u
bend: activity field 3.283, geom 3.283 A^4/u; rho 0.6023
sym: 4149.8 cm^-1; abar' 1.1511 A^2/u^.5; Delta'^2 2.8263 A^4/u
sym: activity field 79.406, geom 79.387 A^4/u; rho 0.1195
anti: 4271.5 cm^-1; abar' -0.0000 A^2/u^.5; Delta'^2 5.4554 A^4/u
anti: activity field 38.188, geom 38.158 A^4/u; rho 0.7500
doubling the SCF residual: force error x1.999, energy error x4.000
residual rms 1e-08 Eh: sigma sym 7.79e-09, anti 8.01e-09 Eh/bohr
864^(1/8) = 2.3284; h* = 0.00424 au = 0.218 V/A
best rms = 1.50e-03 bohr^2 = 0.019 % of alpha'_yy
h = 0.00212 au: rms sampled 4.46e-03, formula 4.26e-03 bohr^2
h = 0.00299 au: rms sampled 2.17e-03, formula 2.19e-03 bohr^2
h = 0.00424 au: rms sampled 1.47e-03, formula 1.50e-03 bohr^2
h = 0.00599 au: rms sampled 2.15e-03, formula 2.19e-03 bohr^2
h = 0.00847 au: rms sampled 4.27e-03, formula 4.26e-03 bohr^2
noise gain off-diagonal: 13-pt 1.559 (formula 1.581); corners 0.566 (formula 0.500)
anti yz: h* = 0.00319 au; best rms = 1.77e-03 bohr^2
residual x100: sym h* = 0.01339 au; best rms = 1.50e-02 bohr^2
all tests passed
```
